# Oscillator length of an electron in a parabolic quantum dot

## Problem

A strained semiconductor island confines an electron sideways. Near the centre of the dot the confinement is modelled by a circular parabola,
\[
V(x,y)=\tfrac12 m\omega^2(x^2+y^2),
\]
with effective mass \(m=0.06\,m_e\) and confinement energy \(\hbar\omega=50\) meV. The confinement energy is the spacing between neighbouring levels of the parabola. The vertical motion is frozen in its lowest state.

(a) Find the length \(l\) that sets the width of the ground state, first as a formula and then in nanometres.

(b) Say which features of the electron cloud \(l\) measures.

(c) Estimate how far the model can be trusted for a self-assembled InAs dot in GaAs.

## Hints

1. The potential separates into an \(x\) part and a \(y\) part, so one axis is enough to find the length.
2. Squeezing the electron raises its kinetic energy, and spreading it raises its potential energy. Write both for a Gaussian of width \(a\) and minimise the sum.
3. Insert the Gaussian into the Schrödinger equation to see whether it is an eigenstate or merely a good guess.
4. For the number, either convert 50 meV to a frequency, or eliminate \(\omega\) and use \(\hbar^2/m_e=76.200\) meV nm².
5. For part (c), ask where the parabola ends, whether the mass is constant, and how \(kT\) compares with the level spacing.

## Full solution

### The length from an energy balance

Take the normalised trial function
\[
\psi(x)=(\pi a^2)^{-1/4}e^{-x^2/2a^2}.
\]
Its density is proportional to \(e^{-x^2/a^2}\), a Gaussian with variance \(\langle x^2\rangle=a^2/2\). The mean potential energy along one axis is therefore
\[
\langle V\rangle=\tfrac12 m\omega^2\,\frac{a^2}{2}=\frac{m\omega^2a^2}{4}.
\]
For the kinetic energy use \(\psi'=-(x/a^2)\psi\). Integration by parts gives
\[
\langle p^2\rangle=\hbar^2\int|\psi'|^2dx=\frac{\hbar^2}{a^4}\langle x^2\rangle=\frac{\hbar^2}{2a^2},
\]
so that the total energy is
\[
E(a)=\frac{\hbar^2}{4ma^2}+\frac{m\omega^2a^2}{4}.
\]
The first term grows without limit for a narrow state and the second for a wide one, so there is a minimum between them. Differentiating with respect to \(a^2\) gives
\[
-\frac{\hbar^2}{4ma^4}+\frac{m\omega^2}{4}=0
\quad\Rightarrow\quad a^4=\frac{\hbar^2}{m^2\omega^2}.
\]
The positive root for \(a^2\) defines the oscillator length,
\[
l=\sqrt{\frac{\hbar}{m\omega}} .
\]
At this width each of the two energy terms equals \(\hbar\omega/4\), and their sum is \(\hbar\omega/2\).

### The Gaussian is an eigenstate

A minimum within a family of trial functions need not be an eigenstate. Here it is. Differentiating twice,
\[
\psi''=\left(\frac{x^2}{a^4}-\frac1{a^2}\right)\psi,
\]
and inserting this into the Hamiltonian gives
\[
-\frac{\hbar^2}{2m}\psi''+\tfrac12m\omega^2x^2\psi
=\left[\frac{\hbar^2}{2ma^2}+x^2\left(\tfrac12m\omega^2-\frac{\hbar^2}{2ma^4}\right)\right]\psi .
\]
The right side is a constant times \(\psi\) if the coefficient of \(x^2\) vanishes, which requires \(a=l\). The constant is then \(\hbar^2/(2ml^2)=\hbar\omega/2\). The function has no nodes, so it is the ground state.

The next state along the axis is \(\phi=x\psi\). With \(a=l\),
\[
\phi''=x\psi''+2\psi'=\left(\frac{x^2}{l^4}-\frac{3}{l^2}\right)\phi .
\]
The \(x^2\) terms cancel as before, and the energy is \(3\hbar\omega/2\). The step between the two levels is \(\hbar\omega\), as the problem assumed. The 50 meV must therefore not be read as the zero-point energy of one axis, which is 25 meV. In the plane the two axes add up to 50 meV, so there the zero-point energy equals the spacing.

### The number

The spacing is \(E_0=50\) meV \(=8.0109\times10^{-21}\) J, so
\[
\omega=\frac{E_0}{\hbar}=\frac{8.0109\times10^{-21}\ \text{J}}{1.05457\times10^{-34}\ \text{J s}}=7.596\times10^{13}\ \text{rad/s}.
\]
With \(m=5.4656\times10^{-32}\) kg,
\[
l^2=\frac{1.05457\times10^{-34}\ \text{J s}}{(5.4656\times10^{-32}\ \text{kg})(7.596\times10^{13}\ \text{s}^{-1})}
=2.540\times10^{-17}\ \text{m}^2 .
\]
The square root is \(5.04\times10^{-9}\) m.

The second route replaces \(\omega\) by \(E_0/\hbar\):
\[
l^2=\frac{\hbar^2}{mE_0}=\frac{76.200\ \text{meV nm}^2}{0.06\times50\ \text{meV}}=25.40\ \text{nm}^2 .
\]
Hence
\[
l\approx5.0\ \text{nm}.
\]

The form \(l\propto(mE_0)^{-1/2}\) also shows the effect of uncertain inputs. For small changes,
\[
\frac{\delta l}{l}=-\frac12\left(\frac{\delta m}{m}+\frac{\delta E_0}{E_0}\right),
\]
so a 10% error in the mass moves \(l\) by about 5%. At fixed mass, spacings of 40 and 60 meV give 5.63 and 4.60 nm. At a fixed spacing of 50 meV, a mass of \(0.09\,m_e\) gives 4.115 nm.

### What the length measures

Along one axis the density \(e^{-x^2/l^2}\) falls to \(1/e\) of its peak at \(x=l\). This is also the classical turning point of the one-dimensional ground state, because \(\tfrac12m\omega^2x^2=\tfrac12\hbar\omega\) gives \(x=l\). The rms displacement along the axis is smaller, \(l/\sqrt2=3.56\) nm.

In the plane the energies of the two axes add. The ground state (s) lies at \(\hbar\omega=50\) meV and the first excited pair (p) at \(2\hbar\omega=100\) meV. The mean square radius is
\[
\langle r^2\rangle=\langle x^2\rangle+\langle y^2\rangle=\frac{l^2}{2}+\frac{l^2}{2}=l^2,
\]
so \(l\) is the rms radius of the cloud. A direct numerical solution of the Schrödinger equation in the plane, which takes the potential as input and not the length formula, gives levels at 50.00 and 100.00 meV and an rms radius of 5.040 nm.

### How far the model holds

The estimates below use rough typical parameters for InAs dots in GaAs. Each effect is treated alone, with the original parabola held fixed, and each change of radius is relative to the ideal ground state.

**The rim.** A real confining potential levels off. Suppose this happens at 200 meV above the centre. Since \(\tfrac12m\omega^2r^2=\tfrac12\hbar\omega\,(r/l)^2\), the parabola reaches that height at
\[
R=l\sqrt{\frac{2\times200}{50}}=\sqrt8\,l=14.25\ \text{nm}.
\]
The ideal ground state has only a small weight beyond this radius:
\[
\int_R^\infty\frac{2r}{l^2}e^{-r^2/l^2}dr=e^{-R^2/l^2}=e^{-8}=0.034\% .
\]
Solving the cut-off potential numerically raises the rms radius by 0.10% and lowers the s–p spacing to 49.90 meV. A shallower dot would be affected more, and so would higher states, which reach further out.

**The band.** In a narrow-gap semiconductor the kinetic energy \(K\) grows more slowly than \(k^2\). A two-band description is
\[
K\left(1+\frac{K}{E_g}\right)=T,\qquad T=\frac{\hbar^2k^2}{2m},
\]
and for \(T\ll E_g\) it gives \(K\approx T-T^2/E_g\). Here \(m\) is the in-plane mass at the bottom of the lateral motion, with the effect of vertical confinement already included.

In the ground state the momentum density is proportional to \(e^{-k^2l^2}\). Equal intervals of \(k^2\) have equal area in the momentum plane, so \(T\) is exponentially distributed, with mean \(\hbar^2/(2ml^2)=\hbar\omega/2\). An exponential distribution has a mean square of twice its squared mean, which gives the first-order shift
\[
-\frac{\langle T^2\rangle}{E_g}=-\frac{2(\hbar\omega/2)^2}{E_g}=-\frac{(50\ \text{meV})^2}{2\times1000\ \text{meV}}=-1.25\ \text{meV}
\]
for a gap parameter of 1 eV. The numerical solution for a single envelope with energy \(K(k)+V\), using the full dispersion, gives −1.15 meV. The s–p spacing falls to 47.8 meV and the rms radius shrinks by 2.2%, because in this description localisation costs less kinetic energy. These values depend on how the two bands are handled. If conduction and valence components are kept explicitly, with the parabola on the conduction edge and a flat valence edge, the conduction part has mass \(m(1+E/E_g)\). The s level then shifts by −1.18 meV, the spacing is 46.7 meV, the conduction part shrinks by 1.2%, and the radius of the whole state changes by less than 0.1%. A gap parameter of 0.7 eV raises the single-envelope figure from 2.2% to 3.1%. The band correction to the radius is therefore fixed here in size, a few per cent at most, and not in its digits.

**Temperature.** At fixed \(m\) and \(\omega\) the length \(l\) does not depend on temperature, but the average cloud does. In level \(n\) of one axis the virial theorem assigns half the energy to the potential, so
\[
\tfrac12m\omega^2\langle x^2\rangle_n=\tfrac12\hbar\omega\left(n+\tfrac12\right)
\quad\Rightarrow\quad \langle x^2\rangle_n=l^2\left(n+\tfrac12\right).
\]
The thermal mean of \(n\) is \(1/(e^{\hbar\omega/kT}-1)\), and therefore
\[
\langle x^2\rangle_T=l^2\left(\frac1{e^{\hbar\omega/kT}-1}+\frac12\right)=\frac{l^2}{2}\coth\frac{\hbar\omega}{2kT}.
\]
At 300 K, \(kT=25.85\) meV. The rms radius is then 15.7% above its ground-state value, and the electron is in an excited state with probability
\[
1-\left(1-e^{-\hbar\omega/kT}\right)^2=26.8\% .
\]
For \(kT\ll\hbar\omega\) the hyperbolic cotangent tends to 1 and the ground-state width returns. The estimate assumes one electron in an endless ladder of levels. A dot of finite depth has a limited number of bound levels, and the electron can also escape.

**Vertical motion.** Take a well of height \(L=3\) nm and depth \(V_0=500\) meV, and use \(0.06\,m_e\) for the vertical motion too, both inside and outside. This is a rough choice, since the vertical mass need not equal the in-plane one. Its second state would be odd about the middle. To be bound, such a state must fit more than a quarter wavelength into half the well, which requires
\[
\frac{\sqrt{2mV_0}}{\hbar}\,L>\pi .
\]
With \(\hbar^2/2m=76.200/0.12=635\) meV nm², the left side is \(\sqrt{500/635}\times3=2.66\), so there is no second bound state. The one bound level lies at 211 meV, 289 meV below the top of the well. This gap is well above the lateral spacing, which supports freezing the vertical motion. A taller or deeper well can bind a second level.

**Comparison with real dots.** Self-assembled InAs dots are roughly 20 to 30 nm across and a few nanometres high, and a lateral electron spacing of some tens of meV is a reasonable scale for them. The mass \(0.06\,m_e\) is well above that of unstrained bulk InAs, roughly 0.02 to \(0.03\,m_e\). It is meant as an effective value that includes strain, vertical confinement and penetration into the GaAs. Real dots also depart from circular symmetry and from a parabolic profile. Of the effects sized in this section, temperature moves the radius most at 300 K. The thermal widening is about 2% at 150 K and 0.05% at 77 K, so in low-temperature measurements it no longer leads. The value 5.0 nm thus describes one electron in the ground state of the model, and for a particular dot it gives the scale only. Spacings of 70 and 30 meV at this mass give 4.3 and 6.5 nm, and a mass of \(0.04\,m_e\) at 50 meV gives 6.2 nm, so even the first digit depends on the inputs.

## Variation 1: strain that changes across the dot

*The volume strain rises by 0.005 between the axis and a radius of 10 nm, in proportion to \(r^2\). The conduction-band deformation potential is −5 eV. How does the length change if this shift is added to the original parabola?*

The band edge shifts by the deformation potential times the volume strain. A uniform strain would add a constant to the Hamiltonian. At fixed mass and fixed parabola that moves all levels together and leaves \(l\) unchanged. Here the strain varies, and at 10 nm the edge has moved relative to the centre by
\[
\Delta=(-5000\ \text{meV})(0.005)=-25\ \text{meV}.
\]
The sign means that the edge falls where compression is relieved. The original parabola at the same radius is
\[
V(10\ \text{nm})=\frac{50\ \text{meV}}{2}\times\frac{100}{25.40}=98.4\ \text{meV}.
\]
Both terms are proportional to \(r^2\), so their sum is again a parabola, with its curvature multiplied by
\[
s=1-\frac{25}{98.4}=0.746 .
\]
The curvature is proportional to \(\omega^2\), so the new spacing is \(50\sqrt{s}=43.2\) meV. Since \(l\propto\omega^{-1/2}\), the length is multiplied by \(s^{-1/4}=1.076\), which gives 5.4 nm.

A strain variation of the opposite sign would make \(s=1.254\) and shorten the length by between 5 and 6%. If the shift at 10 nm reached −98.4 meV, the parabola would vanish and the model would have no bound lateral state. The correction applies when 50 meV describes the confinement without this strain variation. A spacing measured on the finished dot already contains it, and it must not be counted twice.

## Variation 2: a second electron

*A second electron with opposite spin enters the dot. Treat the dot as flat, with relative permittivity 13. How large is the repulsion, and how much does the cloud widen?*

Write the repulsion as \(C/r\), where \(r\) is the distance between the electrons and \(C=e^2/(4\pi\varepsilon_0\varepsilon_r)\approx110.8\) meV nm. Use the centre of mass \(\mathbf R\) and the separation \(\mathbf r\), so that \(\mathbf r_{1,2}=\mathbf R\pm\mathbf r/2\) and
\[
r_1^2+r_2^2=2R^2+\frac{r^2}{2}.
\]
Without repulsion the two-electron density is proportional to \(e^{-(r_1^2+r_2^2)/l^2}\). The separation therefore has the distribution \((r/l^2)\,e^{-r^2/2l^2}\), and the first-order repulsion is
\[
J=C\int_0^\infty\frac1r\,\frac{r}{l^2}\,e^{-r^2/2l^2}dr=\frac{C}{l}\sqrt{\frac{\pi}{2}}=27.55\ \text{meV}.
\]
This is more than half the level spacing, so the cloud has reason to adjust.

The same change of coordinates splits the Hamiltonian into two independent parts. The centre of mass has mass \(2m\) and frequency \(\omega\), and the repulsion does not act on it. Its mean square radius stays at \(\hbar/(2m\omega)=l^2/2\). The relative motion has mass \(m/2\) and feels the potential \(\tfrac14m\omega^2r^2+C/r\). The cross term \(\langle\mathbf R\cdot\mathbf r\rangle\) vanishes by symmetry, which leaves
\[
\langle r_1^2\rangle=\frac{l^2}{2}+\frac{\langle r^2\rangle}{4}.
\]
Without repulsion \(\langle r^2\rangle=2l^2\), and the one-electron result \(l^2\) is recovered.

Solving the relative motion numerically gives an interaction energy of 24.65 meV, meaning the rise in total energy caused by the repulsion. It lies below \(J\) because the electrons move apart, and the saving in repulsion exceeds the added cost in the other energies. The rms radius of each electron grows by 6.6%, from 5.04 to about 5.4 nm. The oscillator length itself is unchanged, since \(m\) and \(\omega\) are unchanged. A dot of finite thickness keeps the electrons further apart for the same lateral separation, so the flat model overestimates the repulsion.

The numerical output below lists the main computed values.

## Calculated quantities

```
effective mass: 0.06 m_e = 5.4656e-32 kg
level spacing: 50.0 meV = 8.0109e-21 J
hbar: 1.05457e-34 J s
angular frequency: 7.5963e+13 rad/s
hbar^2/m_e: 76.200 meV nm^2
length squared: 25.40 nm^2
OSCILLATOR LENGTH: 5.040 nm = 5.040e-09 m
grid: sqrt(2<x^2>): 5.040 nm
grid: 1/e point of density: 5.040 nm
grid: classical turning point: 5.040 nm
grid: best Gaussian width: 5.040 nm
grid: rms displacement on one axis: 3.564 nm
grid: lowest level, one axis: 25.00 meV
grid: s and p levels in plane: 50.00, 100.00 meV
grid: rms radius in plane: 5.040 nm
length at 40 meV spacing: 5.63 nm
length at 60 meV spacing: 4.60 nm
length at mass 0.09 m_e, 50 meV: 4.11 nm
rim: lateral depth 200 meV, radius 14.25 nm
rim: ideal s-state weight outside: 0.034 %
rim: s-p spacing: 49.90 meV
rim: change of rms radius: +0.10 %
band: gap parameter: 1.0 eV
band: s-level shift: -1.15 meV
band: first-order s-level shift: -1.25 meV
band: s-p spacing: 47.77 meV
band: change of rms radius: -2.24 %
strain: deformation potential: -5.0 eV
strain: volume-strain rise: 0.005 (no unit)
strain: reached at radius: 10.0 nm
strain: band-edge shift there: -25.0 meV
strain: bare parabola there: 98.4 meV
strain: new level spacing: 43.19 meV
strain: change of rms radius: +7.60 %
heat: temperature 300 K, kT = 25.85 meV
heat: probability of excited states: 26.8 %
heat: change of rms radius: +15.7 %
pair: relative permittivity: 13.0 (no unit)
pair: first-order repulsion: 27.55 meV
pair: solved interaction shift: 24.65 meV
pair: change of rms radius: +6.57 %
vertical: height 3.0 nm, depth 500 meV
vertical: lowest level: 211 meV
vertical: number of bound levels: 1
vertical: lowest level to well top: 289 meV
```
